# The Velocity-Gradient Term in the Dirac Hamiltonian of Strained Graphene: test program

```python
"""
RESULT UNDER TEST
A Dirac Hamiltonian with position-dependent real velocity tensor v_ij(r),
    H = sigma_i [ -i hbar v_ij d_j - (i hbar/2) (d_j v_ij) ] + Hermitian terms,
is Hermitian in the flat measure; without the gradient term it is not,
unless d_j v_ij = 0.  Nearest-neighbour graphene produces the same term.
Symbols: sigma_i Pauli matrices (sublattices A, B); a bond length; t1, t2
hoppings of the unstrained and strained bonds; w_j = hbar (v_xj - i v_yj);
K valley wave vector; q_D local shift of the Dirac point; eps strain along x.
"Naive" means the operator without the gradient term.
Example: zigzag direction along x, displacement along x only, k_y = 0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(4)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]]])

# ---------- adjoint identity by quadrature on a periodic square ----------
G = 24
grid = 2*np.pi*np.arange(G)/G
gx, gy = np.meshgrid(grid, grid, indexing="ij")
freq = np.fft.fftfreq(G, 1/G)


def trig_poly(deg):
    out = np.zeros((G, G), complex)
    for m in range(-deg, deg+1):
        for n in range(-deg, deg+1):
            c = rng.normal() + 1j*rng.normal()
            out += c*np.exp(1j*(m*gx + n*gy))
    return out/(2*deg+1)


def deriv(f, axis):
    k = freq[:, None] if axis == 0 else freq[None, :]
    return np.fft.ifft2(1j*k*np.fft.fft2(f))


vel = np.array([[trig_poly(2).real for j in range(2)] for i in range(2)])
div_v = np.array([sum(deriv(vel[i, j], j) for j in range(2)).real
                  for i in range(2)])
phi = np.array([trig_poly(3) for s in range(2)])
psi = np.array([trig_poly(3) for s in range(2)])


def apply_dirac(f, weight):
    out = np.zeros_like(f)
    for i in range(2):
        g = weight*div_v[i]*f
        for j in range(2):
            g = g + vel[i, j]*np.array([deriv(f[0], j), deriv(f[1], j)])
        out += -1j*np.einsum("ab,bxy->axy", sigma[i], g)
    return out


def inner(f, g):
    return np.sum(f.conj()*g)*(2*np.pi/G)**2


def mismatch(weight):
    return (inner(phi, apply_dirac(psi, weight))
            - inner(apply_dirac(phi, weight), psi))


predicted = 1j*sum(inner(phi, div_v[i]*np.einsum("ab,bxy->axy", sigma[i], psi))
                   for i in range(2))
mis0, mis_half, mis1 = mismatch(0.0), mismatch(0.5), mismatch(1.0)
assert abs(predicted) > 1e-2
assert abs(mis0 - predicted) < 1e-9*abs(predicted) + 1e-9
assert abs(mis_half) < 1e-9*abs(predicted) + 1e-9
assert abs(mis1) > 0.5*abs(predicted)

# ---------- two-dimensional lattice with finite, varying hoppings ----------
bonds = np.array([[0, 1], [np.sqrt(3)/2, -0.5], [-np.sqrt(3)/2, -0.5]])
K_vec = np.array([4*np.pi/(3*np.sqrt(3)), 0.0])
K_phase = bonds @ K_vec
points = rng.uniform(-1, 1, size=(12, 2))


def S_phase(r):
    x, y = r[..., 0], r[..., 1]
    return 0.15*np.sin(x+0.3) + 0.1*np.cos(y-0.5*x)


def dirac_shift(r):
    x, y = r[..., 0], r[..., 1]
    s = np.sin(y-0.5*x)
    return np.stack([0.15*np.cos(x+0.3) + 0.05*s, -0.1*s], axis=-1)


def hoppings(r):
    # closed-triangle rule: the local Dirac point sits at dirac_shift(r)
    th = K_phase + dirac_shift(r) @ bonds.T
    scale = 1 + 0.2*np.sin(r[..., 0] - 2*r[..., 1])
    t = np.stack([-scale*np.sin(th[..., (n+1) % 3] - th[..., (n+2) % 3])
                  for n in range(3)], axis=-1)
    return t, th


def chi(r):
    x, y = r[..., 0], r[..., 1]
    return np.exp(1j*(0.7*x - 0.4*y))*(1 + 0.3*np.cos(x+y))


def w_vec(r):
    t, th = hoppings(r)
    return -1j*(t*np.exp(1j*th)) @ bonds


def lattice_action(r, a):
    total = 0
    for n in range(3):
        t_mid = hoppings(r + a*bonds[n]/2)[0][..., n]
        hop_phase = K_phase[n] + (S_phase(r+a*bonds[n]) - S_phase(r))/a
        total = total - t_mid*np.exp(1j*hop_phase)*chi(r + a*bonds[n])
    return total/a


step = 1e-4
shift = step*np.eye(2)
grad_chi = np.stack([(chi(points+s)-chi(points-s))/(2*step) for s in shift], -1)
div_w = sum((w_vec(points+shift[j])-w_vec(points-shift[j]))[:, j]/(2*step)
            for j in range(2))
cont_naive = -1j*np.sum(w_vec(points)*grad_chi, axis=-1)
cont_full = cont_naive - 0.5j*div_w*chi(points)
a_list = (0.02, 0.01, 0.005)
res_full = [np.linalg.norm(lattice_action(points, a)-cont_full) for a in a_list]
res_naive = [np.linalg.norm(lattice_action(points, a)-cont_naive) for a in a_list]
assert hoppings(points)[0].min() > 0
assert 1.7 < res_full[0]/res_full[1] < 2.3
assert 1.7 < res_full[1]/res_full[2] < 2.3
assert res_naive[2] > 5*res_full[2]

# ---------- change from material to laboratory coordinates ----------
x, y = sp.symbols("x y", real=True)
mat = (x, y)
lab = (x + sp.sin(x+2*y)/10, y + sp.cos(x-y)/8)
jac = sp.Matrix(2, 2, lambda j, k: sp.diff(lab[j], mat[k]))
J = jac.det()
jac_inv = jac.inv()
v_mat = (1 + sp.cos(x)*sp.sin(y)/5, sp.sin(x-y)/4)
v_lab = [sum(v_mat[k]*jac[j, k] for k in range(2)) for j in range(2)]
phi_lab = sp.exp(lab[0]/3)*sp.cos(lab[1])


def d_lab(f, j):
    return sum(jac_inv[k, j]*sp.diff(f, mat[k]) for k in range(2))


root_J = sp.sqrt(J)
side_mat = (sum(v_mat[k]*sp.diff(root_J*phi_lab, mat[k]) for k in range(2))
            + sum(sp.diff(v_mat[k], mat[k]) for k in range(2))
            * root_J*phi_lab/2)/root_J
naive_lab = sum(v_lab[j]*d_lab(phi_lab, j) for j in range(2))
side_lab = naive_lab + sum(d_lab(v_lab[j], j) for j in range(2))*phi_lab/2
place = {x: sp.Float("0.37", 30), y: sp.Float("-0.61", 30)}
lab_error = abs(float((side_mat - side_lab).evalf(25, subs=place)))
lab_naive_error = abs(float((side_mat - naive_lab).evalf(25, subs=place)))
assert lab_error < 1e-12 and lab_naive_error > 1e-3

# ---------- spectra in a Fourier basis (v = hbar = 1, period 2 pi) ----------
M = 40
n_modes = 2*M+1
P = np.diag(np.arange(-M, M+1)).astype(complex)
one = np.eye(n_modes)


def cos_matrix(q):
    return 0.5*(np.eye(n_modes, k=q) + np.eye(n_modes, k=-q))


def blocks(upper, lower):
    z = np.zeros((n_modes, n_modes))
    return np.block([[z, upper], [lower, z]])


eta = 0.2
W = one - 1j*eta*cos_matrix(2)
Wc = W.conj()
E_naive = np.linalg.eigvals(blocks(W @ P, Wc @ P))
near = E_naive[abs(E_naive - 1) < 0.3]
imag_naive = np.max(near.imag)
upper = 0.5*(W @ P + P @ W)
E_sym = np.linalg.eigvalsh(blocks(upper, upper.conj().T))
xs = 2*np.pi*np.arange(400)/400
level_formula = 1/np.mean(1/np.sqrt(1 + (eta*np.cos(2*xs))**2))
near_sym = E_sym[abs(E_sym - 1) < 0.3]
assert len(near) == 2 and len(near_sym) == 2
assert abs(imag_naive - eta/2) < 0.05*eta
assert np.max(abs(near_sym - level_formula)) < 1e-8

# diagonal tensor depending on x alone: naive spectrum stays real and correct
Vx, Vy, ky = one + 0.3*cos_matrix(1), one - 0.2*cos_matrix(1), 0.7
mass = -1j*ky*Vy
sym_x = 0.5*(Vx @ P + P @ Vx)
Ed_naive = np.linalg.eigvals(blocks(Vx @ P + mass, Vx @ P - mass))
Ed_sym = np.linalg.eigvalsh(blocks(sym_x + mass, sym_x - mass))
low = Ed_naive[np.argsort(abs(Ed_naive))[:8]]
diag_diff = np.max(abs(np.sort(abs(low)) - np.sort(abs(Ed_sym))[:8]))
assert np.max(abs(low.imag)) < 1e-5 and diag_diff < 1e-5

# ---------- worked example: graphene strain superlattice ----------
a_cc, t0, beta, eps0 = 0.142, 2.7, 3.0, 0.05   # nm, eV, 1, 1 (rough values)
N = 800
b = np.sqrt(3)*a_cc/2
L = N*b
hbar_eVs = const.hbar/const.e


def strain(pos):
    return eps0*(1 - np.cos(2*np.pi*pos/L))/2


def t_slanted(eps, decay=beta, eps_y=0.0):
    length = np.sqrt(0.75*(1+eps)**2 + 0.25*(1+eps_y)**2)
    return t0*np.exp(-decay*(length-1))


def hv(t1, t2):
    return b*np.sqrt(4*t2**2 - t1**2)


hv0, hv5 = hv(t0, t_slanted(0.0)), hv(t0, t_slanted(eps0))
t5 = t_slanted(eps0)


def symbol(k):
    amp = np.array([t0, t5, t5])
    return -np.sum(amp*np.exp(1j*k*a_cc*bonds[:, 0])).real


k_dirac = brentq(symbol, 0.5*np.pi/b, np.pi/b)
slope = (symbol(k_dirac+1e-4) - symbol(k_dirac-1e-4))/2e-4
assert abs(slope/hv5 - 1) < 1e-6
tiny = 1e-5
lin_coeff = (hv(t0, t_slanted(tiny))/hv0 - 1)/tiny
assert abs(lin_coeff + beta) < 1e-3
lin_fixed = (t_slanted(tiny)/t0 - 1)/tiny
assert abs(lin_fixed + 0.75*beta) < 1e-3

cols = b*np.arange(N)
hv_x = hv(t0, t_slanted(strain(cols)))
transit = np.sum(b/hv_x)
Phi = np.sum(np.arccos(-t0/(2*t_slanted(strain(cols)))))
theta = np.pi/2
spacing = 2*np.pi/transit
n_level = round((Phi-theta)/(2*np.pi))
E_formula = (2*np.pi*n_level + theta - Phi)/transit


def chain(potential):
    t_mid = t_slanted(strain(cols + b/2))
    h = np.diag(potential - t0).astype(complex)
    idx = np.arange(N-1)
    h[idx, idx+1] = -t_mid[:-1]
    h[idx+1, idx] = -t_mid[:-1]
    h[N-1, 0] = -t_mid[-1]*np.exp(1j*theta)
    h[0, N-1] = np.conj(h[N-1, 0])
    return np.linalg.eigh(h)


def density_near(energies, vectors, target):
    i = np.argmin(abs(energies - target))
    return energies[i], N*abs(vectors[:, i])**2


dens_formula = (1/hv_x)/np.mean(1/hv_x)
E_lat, dens = density_near(*chain(np.zeros(N)), E_formula)
dev_full = np.max(abs(dens/dens_formula - 1))
dev_naive = np.max(abs(dens - 1))
contrast = dens[N//2]/dens[0]
assert abs(E_lat - E_formula) < 2e-3*spacing
assert dev_full < 0.005 and dev_naive > 0.05
assert abs(contrast - hv0/hv5) < 0.005
assert abs(contrast - t0/t5) > 0.02     # velocity taken at unshifted K fails

# packet evolved from the unstrained to the most strained place
Q = 256
xg = L*np.arange(Q)/Q
kg = 2*np.pi*np.fft.fftfreq(Q, L/Q)
kg[Q//2] = 0
D = np.fft.ifft(1j*kg[:, None]*np.fft.fft(np.eye(Q), axis=0), axis=0).real
hv_g = hv(t0, t_slanted(strain(xg)))
dist = (xg + L/2) % L - L/2
packet_width = 4.0
packet = np.exp(-dist**2/(4*packet_width**2))
naive_gen = -hv_g[:, None]*D
sym_gen = 0.5*(naive_gen - D*hv_g[None, :])
norm_naive, norm_sym = [np.sum((expm(g*transit/2) @ packet)**2)
                        / np.sum(packet**2) for g in (naive_gen, sym_gen)]
assert abs(norm_naive - hv5/hv0) < 0.01
assert abs(norm_sym - 1) < 1e-8

# ---------- sizes of neglected effects ----------
grad_term = np.max(abs(np.gradient(hv_x, b)))/2
t2_x = t_slanted(strain(cols))
second_grad = np.max(abs(np.gradient(np.gradient(t2_x, b), b)))*b**2/4
kT = const.k*300/const.e
curv_kT = kT*t0/(4*t5**2 - t0**2)
D_pot = 3.0                              # eV, rough deformation potential
V = D_pot*strain(cols)
V_mean = np.sum(V/hv_x)/np.sum(1/hv_x)
_, dens_V = density_near(*chain(V), V_mean)
dev_V = np.max(abs(dens_V/dens_formula - 1))
assert dev_V < 0.03
nu = 0.17                                # rough Poisson ratio
t1_poisson = t0*np.exp(beta*nu*eps0)
ratio_poisson = hv(t1_poisson, t_slanted(eps0, eps_y=-nu*eps0))/hv0
ratio_b2, ratio_b35 = [hv(t0, t_slanted(eps0, decay=d))/hv0 for d in (2.0, 3.5)]
merge = brentq(lambda e: 2*t_slanted(e) - t0, 0.01, 0.8)

print(f"Adjoint mismatch, naive operator: {abs(mis0):.4f} (dimensionless)")
print(f"  predicted from div v: {abs(predicted):.4f}")
print(f"  with half gradient: {abs(mis_half):.1e}; full gradient: {abs(mis1):.4f}")
for a, rf, rn in zip(a_list, res_full, res_naive):
    print(f"2D lattice residual, a={a}: with term {rf:.5f}, naive {rn:.5f}")
print(f"Lab-frame identity error: {lab_error:.1e}; naive: {lab_naive_error:.4f}")
print(f"Off-diagonal velocity amplitude eta: {eta}")
print(f"  naive level: {near[0].real:.5f} +/- {imag_naive:.5f} i (v=hbar=1)")
print(f"  first-order imaginary part eta/2: {eta/2:.5f}")
print(f"  symmetrized level: {near_sym[0]:.8f}; formula {level_formula:.8f}")
print(f"Diagonal v(x): naive minus symmetrized levels, max {diag_diff:.1e}")
print(f"Bond length a: {a_cc} nm; hopping t: {t0} eV; decay beta: {beta}")
print(f"Peak strain: {100*eps0:.1f} %; columns: {N}; unstrained period L: {L:.2f} nm")
print(f"Unstrained column spacing: {b:.5f} nm; strained-bond hopping: {t5:.4f} eV")
print(f"hbar v unstrained: {hv0:.4f} eV nm; at peak strain (material frame): {hv5:.4f} eV nm")
print(f"v unstrained: {hv0*1e-9/hbar_eVs:.3e} m/s")
print(f"v at peak strain (material frame): {hv5*1e-9/hbar_eVs:.3e} m/s")
print(f"Velocity ratio, material frame: {hv5/hv0:.4f}")
print(f"Velocity ratio, laboratory frame: {hv5/hv0*(1+eps0):.4f}")
print(f"Velocity ratio from expansion at unshifted K: {t5/t0:.4f}")
print(f"d(v/v0)/d(eps) at 0: local Dirac point {lin_coeff:.3f}, K {lin_fixed:.3f}")
print(f"Largest gradient term hbar|dv/dx|/2: {1e3*grad_term:.3f} meV")
print(f"Level spacing within one valley and one sublattice branch: {1e3*spacing:.3f} meV; Bloch phase: {theta:.4f} rad")
print(f"Level nearest zero: lattice {1e3*E_lat:.4f}, formula {1e3*E_formula:.4f} meV")
print(f"Density ratio per column, strained/unstrained, lattice: {contrast:.4f}")
print(f"  formula v0/v: {hv0/hv5:.4f}; naive operator: 1 (uniform density)")
print(f"Max density error: 1/v law {100*dev_full:.3f} %, uniform {100*dev_naive:.2f} %")
print(f"Packet width (rms): {packet_width} nm; transit time over L/2: "
      f"{transit/2*hbar_eVs*1e15:.1f} fs")
print(f"Packet norm after L/2: naive {norm_naive:.4f}, symmetrized {norm_sym:.6f}")
print(f"Neglected second-gradient term: {1e3*second_grad:.5f} meV")
print(f"kT at 300 K: {1e3*kT:.2f} meV; velocity change at kT: {100*curv_kT:.2f} %")
print(f"Deformation potential (rough): {D_pot} eV; peak {1e3*V.max():.0f} meV")
print(f"  max density error of 1/v law with it (one level): {100*dev_V:.2f} %")
print(f"Velocity ratio with Poisson ratio {nu} (rough): {ratio_poisson:.4f}")
print(f"Velocity ratio for beta=2.0: {ratio_b2:.4f}; beta=3.5: {ratio_b35:.4f}")
print(f"Strain at which Dirac points merge (this model): {100*merge:.1f} %")
print("PASS")
```

It prints:

```
Adjoint mismatch, naive operator: 45.1366 (dimensionless)
  predicted from div v: 45.1366
  with half gradient: 1.2e-14; full gradient: 45.1366
2D lattice residual, a=0.02: with term 0.01891, naive 0.67273
2D lattice residual, a=0.01: with term 0.00945, naive 0.66999
2D lattice residual, a=0.005: with term 0.00472, naive 0.66864
Lab-frame identity error: 1.3e-141; naive: 0.0277
Off-diagonal velocity amplitude eta: 0.2
  naive level: 1.00741 +/- 0.09982 i (v=hbar=1)
  first-order imaginary part eta/2: 0.10000
  symmetrized level: 1.00987768; formula 1.00987768
Diagonal v(x): naive minus symmetrized levels, max 2.3e-14
Bond length a: 0.142 nm; hopping t: 2.7 eV; decay beta: 3.0
Peak strain: 5.0 %; columns: 800; unstrained period L: 98.38 nm
Unstrained column spacing: 0.12298 nm; strained-bond hopping: 2.4111 eV
hbar v unstrained: 0.5751 eV nm; at peak strain (material frame): 0.4913 eV nm
v unstrained: 8.737e+05 m/s
v at peak strain (material frame): 7.465e+05 m/s
Velocity ratio, material frame: 0.8543
Velocity ratio, laboratory frame: 0.8971
Velocity ratio from expansion at unshifted K: 0.8930
d(v/v0)/d(eps) at 0: local Dirac point -3.000, K -2.250
Largest gradient term hbar|dv/dx|/2: 1.337 meV
Level spacing within one valley and one sublattice branch: 33.930 meV; Bloch phase: 1.5708 rad
Level nearest zero: lattice 6.0539, formula 6.0566 meV
Density ratio per column, strained/unstrained, lattice: 1.1708
  formula v0/v: 1.1705; naive operator: 1 (uniform density)
Max density error: 1/v law 0.014 %, uniform 8.14 %
Packet width (rms): 4.0 nm; transit time over L/2: 60.9 fs
Packet norm after L/2: naive 0.8581, symmetrized 1.000000
Neglected second-gradient term: 0.00234 meV
kT at 300 K: 25.85 meV; velocity change at kT: 0.44 %
Deformation potential (rough): 3.0 eV; peak 150 meV
  max density error of 1/v law with it (one level): 1.10 %
Velocity ratio with Poisson ratio 0.17 (rough): 0.8518
Velocity ratio for beta=2.0: 0.9018; beta=3.5: 0.8310
Strain at which Dirac points merge (this model): 29.9 %
PASS
```
